# London attraction from two dipole-coupled isotropic quantum oscillators: a numerical check

```python
"""Two dipole-coupled isotropic quantum oscillators and London's attraction.

Result under test, with a = alpha/R^3 and 4 pi eps0 = 1:
  shift/(hbar omega) = [2 sqrt(1+a) + 2 sqrt(1-a)
                        + sqrt(1+2a) + sqrt(1-2a) - 6]/2
                     = -3 a^2/4 - 45 a^4/64 - ...
so the leading energy is -3 hbar omega alpha^2/(4 R^6).
alpha = q^2/(m omega^2): polarizability volume; q, m: moving charge and mass;
omega: angular frequency; R: distance of the centres, along z.
The next multipole adds 5 hbar/(m omega R^2) times the London energy.
"""
from functools import reduce
import numpy as np
import sympy as sp
from scipy import constants as sc
from pyscf import gto, scf


def mode_ratios(a):
    """Derived normal frequencies divided by omega."""
    return np.sqrt([1 - 2*a, 1 - a, 1 - a, 1 + a, 1 + a, 1 + 2*a])


def dipole_shift(a):
    """Derived exact ground-state shift divided by hbar omega."""
    return 0.5*(mode_ratios(a).sum() - 6)


def ladder_position(levels):
    """Position in units of sqrt(hbar/(m omega)), number basis."""
    off = np.sqrt(np.arange(1, levels)/2)
    return np.diag(off, 1) + np.diag(off, -1)


# Polarizability from the energy of one oscillator in a static field.
levels = 24
position = ladder_position(levels)
number = np.arange(levels)
mass, freq, charge, field = 0.7, 1.3, 1.1, 0.02
h_field = np.diag(freq*(number + 0.5)) \
    - charge*field*position/np.sqrt(mass*freq)
alpha_stark = -2*(np.linalg.eigvalsh(h_field)[0] - freq/2)/field**2
assert abs(alpha_stark/(charge**2/(mass*freq**2)) - 1) < 1e-8

# Taylor expansion of the Coulomb energy of two neutral pairs (q = R = 1).
t, c, s = sp.symbols("t c s")
coords = sp.symbols("x1 y1 z1 x2 y2 z2", real=True)
first, second = sp.Matrix(coords[:3]), sp.Matrix(coords[3:])
inverse = sp.series((1 + 2*t*c + t**2*s)**sp.Rational(-1, 2), t, 0, 5)
inverse = sp.expand(inverse.removeO())


def inverse_distance(order, d):
    """Term of given order in d of 1/|n + d|, n the unit vector along z."""
    return inverse.coeff(t, order).subs({c: d[2], s: d.dot(d)})


coulomb = {}
for order in range(5):
    fixed_pair = 1 if order == 0 else 0
    coulomb[order] = sp.expand(
        fixed_pair - inverse_distance(order, second)
        - inverse_distance(order, -first)
        + inverse_distance(order, second - first))
assert coulomb[0] == 0 and coulomb[1] == 0
x1, y1, z1, x2, y2, z2 = coords
assert sp.expand(coulomb[2] - (x1*x2 + y1*y2 - 2*z1*z2)) == 0

# Normal modes from the full 6 x 6 force matrix.
coupling = sp.hessian(coulomb[2], coords)
coupling_num = np.array(coupling.tolist(), dtype=float)
for a in (0.05, 0.3, 0.45):
    squares = np.linalg.eigvalsh(np.eye(6) + a*coupling_num)
    assert np.allclose(np.sqrt(squares), np.sort(mode_ratios(a)), atol=1e-12)
assert np.linalg.eigvalsh(np.eye(6) + 0.499*coupling_num)[0] > 0
assert np.linalg.eigvalsh(np.eye(6) + 0.501*coupling_num)[0] < 0

# Exact shift from diagonalizing the quantum Hamiltonian, axis by axis.
a_test = 0.3
free = np.diag((number[:, None] + number[None, :] + 1.0).ravel())
product = np.kron(position, position)
shift_numeric = 0.0
for axis in range(3):
    h_pair = free + a_test*coupling_num[axis, axis + 3]*product
    shift_numeric += np.linalg.eigvalsh(h_pair)[0] - 1
assert abs(shift_numeric - dipole_shift(a_test)) < 1e-8

# Small-coupling series from the eigenvalues of the coupling matrix.
a_sym = sp.symbols("a", positive=True)
zero_point = sum(mult*sp.sqrt(1 + a_sym*value)/2
                 for value, mult in coupling.eigenvals().items()) - 3
series = sp.expand(sp.series(zero_point, a_sym, 0, 6).removeO())
coefficients = [series.coeff(a_sym, k) for k in range(6)]
assert coefficients == [0, 0, sp.Rational(-3, 4), 0, sp.Rational(-45, 64), 0]

# Second-order perturbation theory by explicit sums over product states.
small = 6
small_position = ladder_position(small)
powers = [np.eye(small)[0]]
for _ in range(4):
    powers.append(small_position @ powers[-1])
quanta = np.indices((small,)*6).sum(axis=0)
amplitude = {}
for order in (2, 3, 4):
    total = np.zeros((small,)*6)
    for exponents, factor in sp.Poly(coulomb[order], *coords).terms():
        total += float(factor)*reduce(np.multiply.outer,
                                      [powers[p] for p in exponents])
    amplitude[order] = total
    assert abs(total[(0,)*6]) < 1e-12


def second_order(left, right):
    excited = quanta > 0
    return -np.sum(amplitude[left][excited]*amplitude[right][excited]
                   / quanta[excited])


pt_dipole = second_order(2, 2)
pt_quadrupole = second_order(3, 3)
pt_cross = second_order(2, 4)
assert np.max(np.abs(amplitude[2][quanta != 2])) < 1e-12
assert np.max(np.abs(amplitude[3][quanta != 3])) < 1e-12
assert abs(pt_dipole + 0.75) < 1e-12
assert abs(pt_quadrupole/pt_dipole - 5) < 1e-11
assert abs(pt_cross) < 1e-12

# Worked example: rough, round parameters in the regime of methane.
alpha_nm3, quantum_ev, distance_nm = 0.0026, 15.0, 0.6
hartree_ev = sc.value("Hartree energy in eV")
bohr_nm = sc.value("Bohr radius")*1e9
alpha_au = alpha_nm3/bohr_nm**3
omega_au = quantum_ev/hartree_ev


def london_mev(r):
    return -0.75*quantum_ev*1e3*alpha_nm3**2/r**6


def exact_mev(r):
    return quantum_ev*1e3*dipole_shift(alpha_nm3/r**3)


# Two readings of the oscillator: electron mass, or elementary charge.
charge_if_electron_mass = np.sqrt(alpha_au*omega_au**2)
mass_if_unit_charge = 1/(alpha_au*omega_au**2)


def quadrupole_percent(r, mass_au):
    return 100*5/(mass_au*omega_au)*(bohr_nm/r)**2


def width_nm(mass_au):
    return bohr_nm/np.sqrt(2*mass_au*omega_au)


# Hartree-Fock interaction of two methane molecules: no dispersion in it.
bond_nm = 0.109
hydrogens = bond_nm/np.sqrt(3)*np.array(
    [[1, 1, 1], [-1, -1, 1], [1, -1, -1], [-1, 1, -1]])


def hartree_fock_energy(r, ghost_partner):
    prefix = "ghost-" if ghost_partner else ""
    shift = np.array([0, 0, r])
    atoms = [["C", (0.0, 0.0, 0.0)]]
    atoms += [["H", tuple(10*h)] for h in hydrogens]
    atoms += [[prefix + "C", tuple(10*shift)]]
    atoms += [[prefix + "H", tuple(10*(shift - h))] for h in hydrogens]
    molecule = gto.M(atom=atoms, basis="6-31++g**", unit="Angstrom",
                     verbose=0)
    solver = scf.RHF(molecule)
    solver.conv_tol = 1e-10
    energy = solver.kernel()
    assert solver.converged
    return energy


hf_mev = {}
for r in (0.4, distance_nm):
    # The partner is the inverted image, so both ghost energies are equal.
    difference = hartree_fock_energy(r, False) \
        - 2*hartree_fock_energy(r, True)
    hf_mev[r] = 1e3*hartree_ev*difference
assert hf_mev[0.4] > 5*abs(hf_mev[distance_nm])
assert abs(hf_mev[distance_nm]) < 0.25*abs(london_mev(distance_nm))

a_example = alpha_nm3/distance_nm**3
modes_ev = quantum_ev*mode_ratios(a_example)
along_mev = 500*(modes_ev[0] + modes_ev[5] - 2*quantum_ev)
across_mev = 500*(modes_ev[1] + modes_ev[3] - 2*quantum_ev)
c6 = 0.75*quantum_ev*alpha_nm3**2
hbar_c = sc.hbar*sc.c/sc.e*1e9
thermal_ev = sc.k*300/sc.e

print("TESTS")
print(f"polarizability from field: {alpha_stark:.8f} a.u.; "
      f"q^2/(m omega^2): {charge**2/(mass*freq**2):.8f} a.u.")
print(f"shift/(hbar omega) at a = {a_test}: diagonalized "
      f"{shift_numeric:.9f}, formula {dipole_shift(a_test):.9f}")
print(f"series coefficients of a^2, a^4: "
      f"{coefficients[2]}, {coefficients[4]}")
print(f"sum over states, dipole-dipole: {pt_dipole:.6f} hbar omega a^2")
print(f"quadrupole/dipole sum ratio: {pt_quadrupole/pt_dipole:.6f} "
      "times hbar/(m omega R^2)")
print("EXAMPLE (rough methane regime)")
print(f"alpha = {alpha_nm3} nm^3 = {alpha_au:.3f} a.u.")
print(f"hbar omega = {quantum_ev} eV = {omega_au:.4f} hartree")
print(f"R = {distance_nm} nm; a = alpha/R^3 = {a_example:.6f}")
print(f"stability limit (2 alpha)^(1/3) = {(2*alpha_nm3)**(1/3):.4f} nm")
for label, energy in zip(("z, 1-2a", "x, 1-a", "y, 1-a",
                          "x, 1+a", "y, 1+a", "z, 1+2a"), modes_ev):
    print(f"mode {label}: {energy:.6f} eV")
print(f"shift from z axis: {along_mev:.5f} meV")
print(f"shift from x axis (same for y): {across_mev:.5f} meV")
print(f"exact dipole shift: {exact_mev(distance_nm):.5f} meV")
print(f"London energy: {london_mev(distance_nm):.5f} meV = "
      f"{london_mev(distance_nm)/1e3/hartree_ev:.4e} hartree")
print(f"C6 = {c6:.4e} eV nm^6 = {c6/hartree_ev/bohr_nm**6:.2f} a.u.")
print("DISTANCE TABLE")
print("R/nm  London/meV  exact dipole/meV  excess/%  "
      "quadrupole/% (m=m_e)  quadrupole/% (q=e)")
for r in (0.4, 0.5, 0.6, 0.8, 1.0):
    excess = 100*(exact_mev(r)/london_mev(r) - 1)
    print(f"{r:.1f}  {london_mev(r):.5f}  {exact_mev(r):.5f}  {excess:.4f}  "
          f"{quadrupole_percent(r, 1.0):.2f}  "
          f"{quadrupole_percent(r, mass_if_unit_charge):.2f}")
print("NEGLECTED EFFECTS")
print(f"m = m_e: q = {charge_if_electron_mass:.3f} e, "
      f"rms width per axis {width_nm(1.0):.4f} nm")
print(f"q = e: m = {mass_if_unit_charge:.4f} m_e, "
      f"rms width per axis {width_nm(mass_if_unit_charge):.4f} nm")
print(f"assumed C-H bond length: {bond_nm} nm")
for r, energy in hf_mev.items():
    print(f"Hartree-Fock interaction at {r} nm: {energy:.4f} meV "
          f"({100*energy/abs(london_mev(r)):.2f} % of London size)")
print(f"retardation: omega R/c = {quantum_ev*distance_nm/hbar_c:.4f}; "
      f"c/omega = {hbar_c/quantum_ev:.2f} nm")
print(f"kT at 300 K = {1e3*thermal_ev:.2f} meV; "
      f"hbar omega/kT = {quantum_ev/thermal_ev:.1f}")
print("tests ok")
```

It prints:

```
TESTS
polarizability from field: 1.02282333 a.u.; q^2/(m omega^2): 1.02282333 a.u.
shift/(hbar omega) at a = 0.3: diagonalized -0.074481250, formula -0.074481250
series coefficients of a^2, a^4: -3/4, -45/64
sum over states, dipole-dipole: -0.750000 hbar omega a^2
quadrupole/dipole sum ratio: 5.000000 times hbar/(m omega R^2)
EXAMPLE (rough methane regime)
alpha = 0.0026 nm^3 = 17.546 a.u.
hbar omega = 15.0 eV = 0.5512 hartree
R = 0.6 nm; a = alpha/R^3 = 0.012037
stability limit (2 alpha)^(1/3) = 0.1732 nm
mode z, 1-2a: 14.818344 eV
mode x, 1-a: 14.909449 eV
mode y, 1-a: 14.909449 eV
mode x, 1+a: 15.090008 eV
mode y, 1+a: 15.090008 eV
mode z, 1+2a: 15.179482 eV
shift from z axis: -1.08687 meV
shift from x axis (same for y): -0.27168 meV
exact dipole shift: -1.63024 meV
London energy: -1.63002 meV = -5.9902e-05 hartree
C6 = 7.6050e-05 eV nm^6 = 127.27 a.u.
DISTANCE TABLE
R/nm  London/meV  exact dipole/meV  excess/%  quadrupole/% (m=m_e)  quadrupole/% (q=e)
0.4  -18.56689  -18.59571  0.1552  15.87  84.64
0.5  -4.86720  -4.86918  0.0406  10.16  54.17
0.6  -1.63002  -1.63024  0.0136  7.06  37.62
0.8  -0.29011  -0.29011  0.0024  3.97  21.16
1.0  -0.07605  -0.07605  0.0006  2.54  13.54
NEGLECTED EFFECTS
m = m_e: q = 2.309 e, rms width per axis 0.0504 nm
q = e: m = 0.1876 m_e, rms width per axis 0.1164 nm
assumed C-H bond length: 0.109 nm
Hartree-Fock interaction at 0.4 nm: 19.7971 meV (106.63 % of London size)
Hartree-Fock interaction at 0.6 nm: 0.1210 meV (7.42 % of London size)
retardation: omega R/c = 0.0456; c/omega = 13.16 nm
kT at 300 K = 25.85 meV; hbar omega/kT = 580.2
tests ok
```
